**Best position of one trap in a uniform-decay barrier**

For filling rate $\nu_Le^{-2\kappa x}$ and emptying rate $\nu_Re^{-2\kappa(d-x)}$, the steady rate is greatest where the two match, and equals $\tfrac12\sqrt{\nu_L\nu_R}\,e^{-\kappa d}$ there. Here $x$ is the trap position, $d$ the barrier length, $\kappa$ the decay constant of the wave function, and $\nu_L,\nu_R$ the attempt rates. The program asserts the series rate against random waiting times and a rate-matrix steady state, and the best position and peak rate against numerical maximization, including a case where the best place is an edge. It also solves the wave equation for a short-range trap in flat barriers of 40 and 46 nm and asserts there the shifted optimum, the prefactor and both decay exponents. Further assertions cover the effective width, the two-band mean decay constant and the halved exponent when the decay varies. For the 15 nm example path, the output gives exponents of 10.45 for direct tunnelling and 5.23 for the best trap, which lies at 9.15 nm. The last block of output sizes effects left out of the uniform model, among them varying decay, trap charge and thermal emission, and gives the direct exponent for a heavier mass.

## Program and output

```python
"""
Sequential tunnelling through one trap in a barrier with uniform decay.

Result under test: with rates
    c_left  = nu_left  * exp(-2*kappa*x)
    c_right = nu_right * exp(-2*kappa*(d-x))
the steady rate c_left*c_right/(c_left+c_right) is greatest where the rates
match, at x = d/2 + ln(nu_left/nu_right)/(4*kappa), and equals there
    0.5*sqrt(nu_left*nu_right)*exp(-kappa*d),
half the exponent of direct tunnelling, exp(-2*kappa*d).

Symbols: x trap position (nm), d barrier length (nm), kappa decay constant of
the wave function (1/nm), nu attempt rates (1/s). Energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import null_space
from scipy.optimize import minimize_scalar

hbar_eVs = const.hbar / const.e
hbar2_over_m0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
kB_eV = const.k / const.e

# ---------- inputs of the example (rough InGaAs-like junction) ----------
gap = 0.75            # eV
mass = 0.04           # units of the free-electron mass
field = 0.05          # V/nm
temperature = 300.0   # K
window = 0.30         # eV, overlap of full and empty bands
eps_r = 14.0
nu_left, nu_right, nu_direct = 1e13, 1e12, 1e13   # 1/s, chosen
cross_section = 1e-15                             # cm^2, rough

d = gap / field
kappa_max = np.sqrt(mass * gap / (2 * hbar2_over_m0))


def kappa_two_band(x):
    """Two-band decay constant along the path in a uniform field."""
    return kappa_max * np.sqrt(np.maximum(0.0, 1 - (2 * x / d - 1)**2))


kappa = quad(kappa_two_band, 0, d)[0] / d
assert abs(kappa / (np.pi / 4 * kappa_max) - 1) < 1e-6


def leg_rates(x, length=d, nl=nu_left, nr=nu_right):
    return (nl * np.exp(-2 * kappa * x),
            nr * np.exp(-2 * kappa * (length - x)))


def series_rate(cl, cr):
    return cl * cr / (cl + cr)


# ---------- series rate: random waiting times, and rate matrix ----------
rng = np.random.default_rng(1)
cl_test, cr_test = 3.0, 0.8
cycles = rng.exponential(1 / cl_test, 400000) \
    + rng.exponential(1 / cr_test, 400000)
assert abs(1 / cycles.mean() / series_rate(cl_test, cr_test) - 1) < 0.01

f_l, f_r = 0.9, 0.25
fill = cl_test * f_l + cr_test * f_r
drain = cl_test * (1 - f_l) + cr_test * (1 - f_r)
prob = null_space(np.array([[-fill, drain], [fill, -drain]]))[:, 0]
prob = prob / prob.sum()
net_out = cr_test * (1 - f_r) * prob[1] - cr_test * f_r * prob[0]
assert abs(net_out - (f_l - f_r) * series_rate(cl_test, cr_test)) < 1e-12

# ---------- best position and peak rate ----------
x_best = d / 2 + np.log(nu_left / nu_right) / (4 * kappa)
rate_best = 0.5 * np.sqrt(nu_left * nu_right) * np.exp(-kappa * d)
found = minimize_scalar(lambda x: -np.log(series_rate(*leg_rates(x))),
                        bounds=(0, d), method="bounded",
                        options={"xatol": 1e-8})
cl_best, cr_best = leg_rates(found.x)
assert abs(found.x - x_best) < 1e-4
assert abs(cl_best / cr_best - 1) < 1e-3
assert abs(series_rate(cl_best, cr_best) / rate_best - 1) < 1e-6

# prefactors too unequal: the best place is an edge, and rates do not match
grid = np.linspace(0, d, 20001)
cl_edge, cr_edge = leg_rates(grid, nr=nu_left * np.exp(-3 * kappa * d))
i_edge = np.argmax(series_rate(cl_edge, cr_edge))
assert i_edge == len(grid) - 1 and cl_edge[i_edge] > 2 * cr_edge[i_edge]

# ---------- profile around the best place and effective width ----------
profile = series_rate(*leg_rates(grid))
sech_profile = rate_best / np.cosh(2 * kappa * (grid - x_best))
assert np.max(np.abs(profile / sech_profile - 1)) < 1e-9


def gudermann(y):
    return 2 * np.arctan(np.tanh(y / 2))


width_numeric = quad(lambda x: series_rate(*leg_rates(x)) / rate_best,
                     0, d)[0]
width_finite = (gudermann(2 * kappa * (d - x_best))
                + gudermann(2 * kappa * x_best)) / (2 * kappa)
width_thick = np.pi / (2 * kappa)
assert abs(width_numeric / width_finite - 1) < 1e-7
assert abs(width_numeric / width_thick - 1) < 0.03   # tails cut by edges

# ---------- wave equation with a short-range trap in a flat barrier ----------
# Energy zero is the isolated trap level; floors lie below it on both sides.
h2m = hbar2_over_m0 / (2 * mass)
barrier_top = h2m * kappa**2
floor_left, floor_right = 0.1, 4.0     # eV, unequal to shift the best place


def transmission(energy, length, trap_at=None):
    kl = np.sqrt((energy + floor_left) / h2m)
    kr = np.sqrt((energy + floor_right) / h2m)
    q = np.sqrt((barrier_top - energy) / h2m)
    psi, slope = 1.0 + 0j, 1j * kr

    def step_back(p, s, dist):
        ch, sh = np.cosh(q * dist), np.sinh(q * dist)
        return p * ch - s * sh / q, s * ch - q * p * sh

    if trap_at is None:
        psi, slope = step_back(psi, slope, length)
    else:
        psi, slope = step_back(psi, slope, length - trap_at)
        slope = slope + 2 * kappa * psi
        psi, slope = step_back(psi, slope, trap_at)
    incoming = (psi + slope / (1j * kl)) / 2
    return kr / kl / np.abs(incoming)**2


def escape_prefactor(k):
    return 4 * (2 * h2m / hbar_eVs) * k * kappa**3 / (kappa**2 + k**2)


nu_l_wave = escape_prefactor(np.sqrt(floor_left / h2m))
nu_r_wave = escape_prefactor(np.sqrt(floor_right / h2m))
angle = np.linspace(-np.pi / 2 + 0.002, np.pi / 2 - 0.002, 8001)


def wave_rate(trap_at, length):
    """Energy-integrated transmission; the width sets the mesh and cut-off."""
    cl, cr = leg_rates(trap_at, length, nu_l_wave, nu_r_wave)
    half_width = hbar_eVs * (cl + cr) / 2
    energy = half_width * np.tan(angle)
    values = transmission(energy, length, trap_at)
    return trapezoid(values * half_width / np.cos(angle)**2, angle) \
        / (2 * np.pi * hbar_eVs)


wave_lengths = (40.0, 46.0)
wave_positions, wave_peaks = [], []
for length in wave_lengths:
    opt = minimize_scalar(lambda a: -np.log(wave_rate(a, length)),
                          bounds=(0.4 * length, 0.6 * length),
                          method="bounded", options={"xatol": 1e-5})
    wave_positions.append(opt.x)
    wave_peaks.append(np.exp(-opt.fun))
    expected_x = length / 2 + np.log(nu_l_wave / nu_r_wave) / (4 * kappa)
    expected_rate = 0.5 * np.sqrt(nu_l_wave * nu_r_wave) \
        * np.exp(-kappa * length)
    assert abs(opt.x - expected_x) < 0.03
    assert abs(wave_peaks[-1] / expected_rate - 1) < 0.01
wave_shift = wave_positions[0] - wave_lengths[0] / 2
formula_shift = np.log(nu_l_wave / nu_r_wave) / (4 * kappa)
span = wave_lengths[1] - wave_lengths[0]
slope_trap = -np.log(wave_peaks[1] / wave_peaks[0]) / span
slope_direct = -np.log(transmission(0.0, wave_lengths[1])
                       / transmission(0.0, wave_lengths[0])) / span
assert abs(slope_trap / kappa - 1) < 2e-3
assert abs(slope_direct / (2 * kappa) - 1) < 2e-3
wave_formula_rate = 0.5 * np.sqrt(nu_l_wave * nu_r_wave) \
    * np.exp(-kappa * wave_lengths[0])

# ---------- neglected effect: decay constant varies along the path ----------
action = 2 * cumulative_trapezoid(kappa_two_band(grid), grid, initial=0)
cl_var = nu_left * np.exp(-action)
cr_var = nu_right * np.exp(-(action[-1] - action))
rate_var = series_rate(cl_var, cr_var)
i_var = np.argmax(rate_var)
x_var = grid[i_var]
assert abs(cl_var[i_var] / cr_var[i_var] - 1) < 0.01
assert abs(rate_var[i_var] / (0.5 * np.sqrt(nu_left * nu_right)
                              * np.exp(-action[-1] / 2)) - 1) < 1e-4
width_var = trapezoid(rate_var, grid) / rate_var[i_var]

# ---------- neglected effect: trap positively charged when empty ----------
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9   # eV nm
dist = np.linspace(1e-4, 15, 300001)


def leg_exponent(side, strength):
    """Exponent of one leg for a midgap trap; side +1 is conduction."""
    rel = 2 * (side * field * dist + strength / dist) / gap
    return trapezoid(2 * kappa_max * np.sqrt(np.maximum(0, 1 - rel**2)),
                     dist)


assert abs(leg_exponent(1, 0.0) / (kappa * d) - 1) < 1e-3
charged_conduction = leg_exponent(1, coulomb)
charged_valence = leg_exponent(-1, coulomb)

# ---------- other neglected effects ----------
kT = kB_eV * temperature


def fermi(e):
    return 1 / (1 + np.exp(e / kT))


occupancy = fermi(-window / 2) - fermi(window / 2)
broadening = hbar_eVs * (cl_best + cr_best)
m_kg = mass * const.m_e
n_c = 2 * (2 * np.pi * m_kg * const.k * temperature / const.h**2)**1.5
v_th = np.sqrt(3 * const.k * temperature / m_kg)
thermal = cross_section * 1e-4 * v_th * n_c * np.exp(-gap / 2 / kT)
lift_temperature = field / (2 * kappa_max * kB_eV)
heavy_mass = 0.05
heavy_exponent = 2 * kappa * d * np.sqrt(heavy_mass / mass)
rate_direct = nu_direct * np.exp(-2 * kappa * d)
rate_middle = series_rate(*leg_rates(d / 2))

# ---------- output ----------
print(f"gap = {gap:.2f} eV")
print(f"effective mass = {mass:.3f} m0")
print(f"field = {field*10:.2f} MV/cm")
print(f"temperature = {temperature:.0f} K")
print(f"energy window = {window:.2f} eV")
print(f"attempt rate, left = {nu_left:.1e} 1/s")
print(f"attempt rate, right = {nu_right:.1e} 1/s")
print(f"attempt rate, direct = {nu_direct:.1e} 1/s")
print(f"path length d = {d:.2f} nm")
print(f"largest two-band kappa = {kappa_max:.4f} 1/nm")
print(f"mean kappa (used) = {kappa:.4f} 1/nm")
print(f"direct exponent 2 kappa d = {2*kappa*d:.3f}")
print(f"trap exponent kappa d = {kappa*d:.3f}")
print(f"shift of best place from centre = {x_best-d/2:.3f} nm")
print(f"best position = {x_best:.3f} nm")
print(f"best level above valence edge = {field*x_best:.3f} eV")
print(f"rate in at best place = {cl_best:.3e} 1/s")
print(f"rate out at best place = {cr_best:.3e} 1/s")
print(f"peak rate through trap = {rate_best:.3e} 1/s")
print(f"rate through trap at centre = {rate_middle:.3e} 1/s")
print(f"direct rate = {rate_direct:.3e} 1/s")
print(f"peak trap rate / direct rate = {rate_best/rate_direct:.2f}")
print(f"effective width, thick barrier = {width_thick:.3f} nm")
print(f"effective width, this barrier = {width_numeric:.3f} nm")
print("-- wave-equation test, flat barrier --")
print(f"floors below level = {floor_left:.1f}, {floor_right:.1f} eV")
print(f"barrier lengths = {wave_lengths[0]:.0f}, {wave_lengths[1]:.0f} nm")
print(f"shift of best place, wave = {wave_shift:.4f} nm")
print(f"shift of best place, formula = {formula_shift:.4f} nm")
print(f"peak rate at first length, wave = {wave_peaks[0]:.4e} 1/s")
print(f"peak rate at first length, formula = {wave_formula_rate:.4e} 1/s")
print(f"decay per length, trap = {slope_trap:.4f} 1/nm")
print(f"decay per length, direct = {slope_direct:.4f} 1/nm")
print("-- effects left out of the model --")
print(f"best position, varying kappa = {x_var:.3f} nm")
print(f"effective width, varying kappa = {width_var:.3f} nm")
print(f"relative permittivity = {eps_r:.0f}")
print(f"charged midgap trap, valence leg exponent = {charged_valence:.3f}")
print(f"charged midgap trap, conduction leg = {charged_conduction:.3f}")
print(f"shift if capture is doubled by spin = {np.log(2)/(4*kappa):.3f} nm")
print(f"direct exponent at mass {heavy_mass:.2f} m0 = {heavy_exponent:.3f}")
print(f"occupation difference, mid-window = {occupancy:.4f}")
print(f"level broadening = {broadening:.2e} eV")
print(f"thermal energy = {kT:.4f} eV")
print(f"capture cross-section = {cross_section:.0e} cm2")
print(f"thermal emission rate, midgap = {thermal:.2e} 1/s")
print(f"thermal lifting pays above, neutral midgap = {lift_temperature:.0f} K")
print(f"carrier energy limit / gap = {window/gap:.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
gap = 0.75 eV
effective mass = 0.040 m0
field = 0.50 MV/cm
temperature = 300 K
energy window = 0.30 eV
attempt rate, left = 1.0e+13 1/s
attempt rate, right = 1.0e+12 1/s
attempt rate, direct = 1.0e+13 1/s
path length d = 15.00 nm
largest two-band kappa = 0.4437 1/nm
mean kappa (used) = 0.3485 1/nm
direct exponent 2 kappa d = 10.454
trap exponent kappa d = 5.227
shift of best place from centre = 1.652 nm
best position = 9.152 nm
best level above valence edge = 0.458 eV
rate in at best place = 1.698e+10 1/s
rate out at best place = 1.698e+10 1/s
peak rate through trap = 8.490e+09 1/s
rate through trap at centre = 4.882e+09 1/s
direct rate = 2.883e+08 1/s
peak trap rate / direct rate = 29.45
effective width, thick barrier = 4.508 nm
effective width, this barrier = 4.454 nm
-- wave-equation test, flat barrier --
floors below level = 0.1, 4.0 eV
barrier lengths = 40, 46 nm
shift of best place, wave = 0.7924 nm
shift of best place, formula = 0.7923 nm
peak rate at first length, wave = 1.7819e+08 1/s
peak rate at first length, formula = 1.7841e+08 1/s
decay per length, trap = 0.3485 1/nm
decay per length, direct = 0.6969 1/nm
-- effects left out of the model --
best position, varying kappa = 8.804 nm
effective width, varying kappa = 3.705 nm
relative permittivity = 14
charged midgap trap, valence leg exponent = 5.227
charged midgap trap, conduction leg = 4.462
shift if capture is doubled by spin = 0.497 nm
direct exponent at mass 0.05 m0 = 11.688
occupation difference, mid-window = 0.9940
level broadening = 2.24e-05 eV
thermal energy = 0.0259 eV
capture cross-section = 1e-15 cm2
thermal emission rate, midgap = 5.88e+03 1/s
thermal lifting pays above, neutral midgap = 654 K
carrier energy limit / gap = 0.40
ALL CHECKS PASSED
```
